# Why an underscreened spin-one dot approaches its conductance limit logarithmically: test program

```python
"""
Underscreened Kondo effect: a spin-1 dot with exchange J S.s0 to ONE channel.
Result under test: half a unit of spin is screened; the residual spin 1/2 couples
ferromagnetically, J_r = -4 t^2/(3 J) at strong coupling; its dimensionless
coupling g obeys dg/dl = g^2 (l = log of cutoff over energy), so |g| ~ 1/ln(T0/T),
and the conductance is G(T)/G(0) = 1 - (3 pi^2/16) g(T)^2.
For a spin-1/2 dot the residual interaction falls as T, which gives a T^2 law.
Symbols: D half bandwidth, rho density of states per spin, g = rho J,
LAM logarithmic discretization, hops[n] hopping between chain sites n and n+1.
Chain energies are in units of D. Blocks are labelled (charge, 2 Sz).
"""
import numpy as np
from scipy import constants as sc

LAM = 4.0
KEEP = 450
CHARGE = (-1, 0, 0, 1)            # site states: empty, up, down, double
SPIN = (0, 1, -1, 0)
# creation operators: (2*spin, initial state, final state, amplitude)
ADDS = ((1, 0, 1, 1.0), (-1, 0, 2, 1.0), (1, 2, 3, 1.0), (-1, 1, 3, -1.0))
SITE_SZ = np.diag([0.0, 0.5, -0.5, 0.0])
SITE_SP = np.zeros((4, 4))
SITE_SP[1, 2] = 1.0


def spin_matrices(two_s):
    m = np.arange(two_s, -two_s - 1, -2) / 2.0
    s = two_s / 2.0
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return m, np.diag(m), raising


def dot_and_site(two_s, exchange, anisotropy):
    m, sz, sp = spin_matrices(two_s)
    h = exchange * (np.kron(SITE_SZ, sz) + 0.5 * (np.kron(SITE_SP, sp.T)
                                                 + np.kron(SITE_SP.T, sp)))
    h = h + anisotropy * np.kron(np.eye(4), sz @ sz)
    labels = [(CHARGE[a], SPIN[a] + int(round(2 * x))) for a in range(4) for x in m]
    return h, labels


def nrg(two_s, exchange, hops, anisotropy=0.0):
    """Iterative diagonalization; returns the lowest levels for each last site."""
    h, labels = dot_and_site(two_s, exchange, anisotropy)
    dim = two_s + 1
    energies, vectors, members = {}, {}, {}
    for key in sorted(set(labels)):
        idx = [i for i, lab in enumerate(labels) if lab == key]
        members[key] = idx
        energies[key], vectors[key] = np.linalg.eigh(h[np.ix_(idx, idx)])
    ground = min(e[0] for e in energies.values())
    energies = {k: e - ground for k, e in energies.items()}
    create = {}
    for sigma in (1, -1):
        c = np.zeros((4, 4))
        for s, lo, hi, amp in ADDS:
            if s == sigma:
                c[hi, lo] = amp
        c = np.kron(c, np.eye(dim))
        for key in energies:
            up = (key[0] + 1, key[1] + sigma)
            if up in energies:
                part = c[np.ix_(members[up], members[key])]
                create[sigma, key] = vectors[up].T @ part @ vectors[key]
    history = [{k: e[:3].copy() for k, e in energies.items()}]

    for t in hops:
        parts = {}
        for key in energies:
            for a in range(4):
                new = (key[0] + CHARGE[a], key[1] + SPIN[a])
                parts.setdefault(new, []).append((a, key))
        new_e, new_v, slots = {}, {}, {}
        for new, plist in parts.items():
            place, old, pos = {}, {}, 0
            for a, key in plist:
                size = len(energies[key])
                place[a] = slice(pos, pos + size)
                old[a] = key
                pos += size
            block = np.diag(np.concatenate([energies[k] for _, k in plist]))
            for sigma, lo, hi, amp in ADDS:
                if lo in place and hi in place and (sigma, old[hi]) in create:
                    sign = 1.0 if lo == 0 else -1.0      # fermion exchange sign
                    hop = t * amp * sign * create[sigma, old[hi]]
                    block[place[lo], place[hi]] += hop
                    block[place[hi], place[lo]] += hop.T
            new_e[new], new_v[new] = np.linalg.eigh(block)
            slots[new] = place
        ground = min(e[0] for e in new_e.values())
        new_e = {k: e - ground for k, e in new_e.items()}
        history.append({k: e[:3].copy() for k, e in new_e.items()})
        ordered = np.sort(np.concatenate(list(new_e.values())))
        cut = np.inf
        if len(ordered) > KEEP:                          # never split a multiplet
            i = KEEP
            while i < len(ordered) and ordered[i] - ordered[i - 1] < 1e-7 * t:
                i += 1
            if i < len(ordered):
                cut = 0.5 * (ordered[i] + ordered[i - 1])
        energies, vectors = {}, {}
        for key, e in new_e.items():
            count = int(np.sum(e < cut))
            if count:
                energies[key] = e[:count]
                vectors[key] = new_v[key][:, :count]
        create = {}
        for key in energies:
            for sigma in (1, -1):
                up = (key[0] + 1, key[1] + sigma)
                if up not in energies:
                    continue
                mat = np.zeros((len(energies[up]), len(energies[key])))
                for s, lo, hi, amp in ADDS:
                    if s == sigma and lo in slots[key] and hi in slots[up]:
                        mat += amp * (vectors[up][slots[up][hi]].T
                                      @ vectors[key][slots[key][lo]])
                create[sigma, key] = mat
    return history


def residual_exchange(levels):
    """Longitudinal and transverse exchange of residual spin with the zero mode."""
    pair = levels[0, 0]
    longitudinal = 2 * levels[0, 2][0] - pair[0] - pair[1]
    return longitudinal, -(pair[1] - pair[0])


def wilson_hops(count):
    n = np.arange(count)
    xi = (1 - LAM ** (-n - 1.0)) / np.sqrt((1 - LAM ** (-2.0 * n - 1))
                                         * (1 - LAM ** (-2.0 * n - 3)))
    return 0.5 * (1 + 1 / LAM) * xi * LAM ** (-n / 2.0)


def chain_levels(bonds):
    return np.linalg.eigh(np.diag(bonds, 1) + np.diag(bonds, -1))


def zero_mode_weight(hops, last):
    """Weight on site 1 of the zero mode of the free chain 1..last (last odd)."""
    amp, total = 1.0, 1.0
    for n in range(1, last - 1, 2):
        amp *= -hops[n] / hops[n + 1]
        total += amp ** 2
    return 1.0 / total


def virtual_sum(hops, last):
    """Sum of (weight on site 1)/energy over empty levels of the chain 1..last."""
    val, vec = chain_levels(hops[1:last])
    half = (last - 1) // 2
    return np.sum(vec[0, -half:] ** 2 / val[-half:])


# Doublet formed by the dot spin and one electron
h0, labels0 = dot_and_site(2, 1.0, 0.0)
idx = [i for i, lab in enumerate(labels0) if lab == (0, 1)]
e_half, v_half = np.linalg.eigh(h0[np.ix_(idx, idx)])
_, sz1, _ = spin_matrices(2)
state = v_half[:, 0]
site_z = np.kron(SITE_SZ, np.eye(3))[np.ix_(idx, idx)]
dot_z = np.kron(np.eye(4), sz1)[np.ix_(idx, idx)]
proj_site = state @ site_z @ state / 0.5
proj_dot = state @ dot_z @ state / 0.5
assert abs(e_half[0] + 1) < 1e-12
assert abs(proj_site + 1 / 3) < 1e-12 and abs(proj_dot - 4 / 3) < 1e-12
print(f"Doublet energy / J: {e_half[0]:.4f}")
print(f"Projection of site-0 spin on residual spin: {proj_site:.4f}")
print(f"Projection of dot spin on residual spin: {proj_dot:.4f}")

# Strong-coupling cluster: dot, site 0, site 1
J_big = 40.0
cluster = nrg(2, J_big, [1.0])[1]
j_cluster, _ = residual_exchange(cluster)
j_formula = -4 / (3 * J_big)
triplet = cluster[0, 2][0]
singlet = triplet - j_cluster
charge_shift = cluster[1, 1][0] - (3 * triplet + singlet) / 4
# both comparisons neglect relative corrections of order (t/J)^2
assert abs(j_cluster / j_formula - 1) < 0.01
assert abs(charge_shift / j_formula) < 0.01
print(f"Cluster J/t: {J_big:.1f}")
print(f"Residual exchange / t, diagonalization: {j_cluster:.6f}")
print(f"Residual exchange / t, formula: {j_formula:.6f}")
print(f"Energy shift of charged states / t in cluster: {charge_shift:.2e}")

# Two-lead scattering at the band centre from the residual spin, hopping 1
ratio = 0.2
cos_a, sin_a = np.sqrt(1 / (1 + ratio)), np.sqrt(ratio / (1 + ratio))


def transmission(potential):
    """Sites: left 1, right 1, and the uncoupled combination of the two sites 0."""
    active = np.array([cos_a, sin_a, 0.0])
    h = potential * np.outer(active, active)
    link = np.array([sin_a, -cos_a])
    h[:2, 2] += link
    h[2, :2] += link
    green = np.linalg.inv(-h - np.diag([-1j, -1j, 0]))
    return 4 * abs(green[0, 1]) ** 2


j_test = -0.1
asym = 4 * ratio / (1 + ratio) ** 2
full = transmission(0.0)
mixed = 0.75 * transmission(j_test / 4) + 0.25 * transmission(-3 * j_test / 4)
loss = 1 - mixed / full
rho_end = (-np.imag(-1j)) * -1 / np.pi * -1      # -Im(G)/pi at the chain end, G = -i
loss_formula = 3 * np.pi ** 2 / 16 * (rho_end * j_test) ** 2
assert abs(full - asym) < 1e-10
assert abs(loss / loss_formula - 1) < 0.02       # next order is j_test^2 relative
print(f"Lead coupling ratio: {ratio:.2f}; full transmission: {full:.4f}")
print(f"Scattering test, exchange / t: {j_test:.2f}")
print(f"Transmission loss, scattering: {loss:.6f}; formula: {loss_formula:.6f}")

# Free-electron check of the renormalization group code
hops = wilson_hops(39)
free = nrg(0, 0.0, hops[:9])[9][1, 1][0]
vals, _ = chain_levels(hops[:9])
free_exact = vals[vals > 0].min()
free_error = abs(free / free_exact - 1)
assert free_error < 5e-3                         # truncation of the state space
print(f"Relative error of first free-electron level: {free_error:.1e}")

# Spin-1 dot from weak coupling down to low energy
g_bare = 0.30
log_lam = np.log(LAM)
disc = 0.5 * log_lam * (1 + 1 / LAM) / (1 - 1 / LAM)   # discretization correction
J_bare = 2 * g_bare * disc                             # rho = 1/(2 D)
run_one = nrg(2, J_bare, hops)
growth = virtual_sum(hops, 17) - virtual_sum(hops, 15)
inv_g = {}
for last in range(9, 40, 2):
    jz, jp = residual_exchange(run_one[last])
    assert jz < 0                                      # ferromagnetic
    assert abs(jz / jp - 1) < 1e-3                     # rotational symmetry
    inv_g[last] = log_lam / growth * zero_mode_weight(hops, last) / abs(jz)
steps = np.diff([inv_g[n] for n in sorted(inv_g)])
assert np.all(steps > 0)
slope = (inv_g[39] - inv_g[27]) / (6 * log_lam)
# tolerance: next term of the flow (about |g|/2) and state-space truncation
assert abs(slope - 1) < 0.08
print(f"Discretization LAM: {LAM:.1f}; states kept: about {KEEP}")
print(f"Slope of 1/|g| against l (scaling predicts 1): {slope:.4f}")

# Spin-1/2 dot: residual interaction relative to the energy scale
run_half = nrg(1, J_bare, hops[:15])
inter = {n: abs(run_half[n][1, 0][0] - run_half[n][0, 1][0]) / hops[n - 1]
         for n in (11, 13, 15)}
power = np.log(inter[11] / inter[15]) / np.log(hops[10] / hops[14])
assert abs(power - 1) < 0.1                      # higher powers and truncation
print(f"Spin-1/2 dot: power of T in residual interaction: {power:.3f}")
print(f"Spin-1/2 dot: power of T in scattering rate: {2 * power:.3f}")

# Worked example: rough regime of a triplet C60 junction
# The coupling is read at energy kT; thermal averaging makes the loss larger,
# towards the upper end of the range printed for each temperature.
cutoff_mev = 10.0
cutoff_k = cutoff_mev * 1e-3 * sc.e / sc.k
t_kondo = cutoff_k * np.sqrt(g_bare) * np.exp(-1 / g_bare)
g_unit = 2 * sc.e ** 2 / sc.h * 1e6
g_zero = g_unit * asym
coef = 3 * np.pi ** 2 / 16
print(f"Cutoff: {cutoff_mev:.1f} meV = {cutoff_k:.1f} K; bare g: {g_bare:.2f}")
print(f"Kondo temperature estimate: {t_kondo:.2f} K")
print(f"2e^2/h: {g_unit:.2f} uS; G(0): {g_zero:.2f} uS")
print(f"Coefficient 3 pi^2/16: {coef:.4f}")
for last in (9, 11, 13):
    temp = hops[last - 1] * cutoff_k
    part = coef / inv_g[last] ** 2
    low = coef / (inv_g[last] + np.log(2)) ** 2
    high = coef / (inv_g[last] - np.log(2)) ** 2
    print(f"T = {temp * 1e3:.1f} mK: |g| = {1 / inv_g[last]:.4f}, "
          f"loss = {100 * part:.2f} %, G = {g_zero * (1 - part):.2f} uS")
    print(f"  loss if T scale is off by 2: {100 * low:.2f} to {100 * high:.2f} %")
    print(f"  regular term (T/TK)^2: {100 * (temp / t_kondo) ** 2:.4f} %")
for last in (25, 39):
    temp = hops[last - 1] * cutoff_k
    print(f"Model only, T = {temp:.2e} K: |g| = {1 / inv_g[last]:.4f}, "
          f"loss = {100 * coef / inv_g[last] ** 2:.3f} %")
for last in (13, 39):
    t_zero = hops[last - 1] * cutoff_k * np.exp(inv_g[last])
    print(f"Apparent T0 from chain length {last}: {t_zero:.2f} K")

# Sizes of neglected effects at the lowest example temperature
temp = hops[12] * cutoff_k
g_second = 0.03
inv_second = (1 / g_second - np.log(cutoff_k / t_kondo)) / proj_dot
t_second = t_kondo * np.exp(-inv_second)
loss_second = coef / (inv_second - np.log(t_kondo / temp)) ** 2
aniso_uev = 1.0
run_aniso = nrg(2, J_bare, hops[:13], aniso_uev * 1e-3 / cutoff_mev)
jz, jp = residual_exchange(run_aniso[13])
field = sc.k * temp / (2 * sc.physical_constants["Bohr magneton"][0])
print(f"Neglected effects at T = {temp * 1e3:.1f} mK:")
print(f"Second channel, bare g: {g_second:.2f}; its Kondo scale (strong-coupling projection, may be ten times too high): {t_second:.1e} K")
print(f"Second channel, size of its scattering: {100 * loss_second:.2f} %")
print(f"Anisotropy {aniso_uev:.1f} ueV: Jz/Jperp - 1 = {100 * (jz / jp - 1):.2f} %")
print(f"Field with Zeeman energy kT (g-factor 2): {field * 1e3:.1f} mT")
print(f"Log10 of thermal weight of a singlet at the cutoff: "
      f"{-cutoff_k / temp / np.log(10):.0f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Doublet energy / J: -1.0000
Projection of site-0 spin on residual spin: -0.3333
Projection of dot spin on residual spin: 1.3333
Cluster J/t: 40.0
Residual exchange / t, diagonalization: -0.033343
Residual exchange / t, formula: -0.033333
Energy shift of charged states / t in cluster: 2.25e-05
Lead coupling ratio: 0.20; full transmission: 0.5556
Scattering test, exchange / t: -0.10
Transmission loss, scattering: 0.001867; formula: 0.001875
Relative error of first free-electron level: 8.9e-14
Discretization LAM: 4.0; states kept: about 450
Slope of 1/|g| against l (scaling predicts 1): 1.0187
Spin-1/2 dot: power of T in residual interaction: 0.998
Spin-1/2 dot: power of T in scattering rate: 1.995
Cutoff: 10.0 meV = 116.0 K; bare g: 0.30
Kondo temperature estimate: 2.27 K
2e^2/h: 77.48 uS; G(0): 43.04 uS
Coefficient 3 pi^2/16: 1.8506
T = 283.3 mK: |g| = 0.1803, loss = 6.02 %, G = 40.46 uS
  loss if T scale is off by 2: 4.75 to 7.86 %
  regular term (T/TK)^2: 1.5612 %
T = 70.8 mK: |g| = 0.1460, loss = 3.95 %, G = 41.35 uS
  loss if T scale is off by 2: 3.25 to 4.88 %
  regular term (T/TK)^2: 0.0976 %
T = 17.7 mK: |g| = 0.1218, loss = 2.75 %, G = 41.86 uS
  loss if T scale is off by 2: 2.34 to 3.28 %
  regular term (T/TK)^2: 0.0061 %
Model only, T = 4.32e-06 K: |g| = 0.0601, loss = 0.668 %
Model only, T = 2.64e-10 K: |g| = 0.0377, loss = 0.263 %
Apparent T0 from chain length 13: 65.02 K
Apparent T0 from chain length 39: 87.34 K
Neglected effects at T = 17.7 mK:
Second channel, bare g: 0.03; its Kondo scale (strong-coupling projection, may be ten times too high): 6.0e-10 K
Second channel, size of its scattering: 0.63 %
Anisotropy 1.0 ueV: Jz/Jperp - 1 = -2.25 %
Field with Zeeman energy kT (g-factor 2): 13.2 mT
Log10 of thermal weight of a singlet at the cutoff: -2846
ALL CHECKS PASSED
```
